# Stable inverse and log determinant by splitting large and small scales

## A determinant that goes wrong before it is computed

For one auxiliary-field configuration of an eight-site Hubbard ring, arithmetic with 400 digits gives $\ln|\det(1+B)|=343.030$, where $B$ is the imaginary-time propagator of one spin species. Double precision applied directly to $1+B$ gives $859.218$, a value set by rounding: multiplying the same slices in the opposite association gives about $857$. The inverse fares no better: its relative error, the matrix 2-norm of the deviation divided by the 2-norm of the exact inverse (the measure used for all inverses below), is $1.00$. The error is still $1.00$ if $B$ is computed with 400 digits, rounded once to double precision, and treated with 400 digits from then on. The damage to the inverse is therefore done by storing $B$ as an array of ordinary numbers, before any inversion. The same holds for the determinant: the once-rounded $B$, treated in high precision afterwards, gives $\ln|\det(1+B)|\approx848$.

The remedy keeps $B$ in factored form,
$$
B=UDV,\qquad D=\mathrm{diag}(d_1,\ldots,d_N),\qquad d_i>0 .
$$
All matrices are real and $N\times N$, $U$ is orthogonal, so $U^{-1}=U^T$, and $V$ is invertible. The wide range of magnitudes is held in $D$. For complex matrices, $U^T$ becomes $U^\dagger$ and signs of determinants become phases. Norms $\|\cdot\|$ are 2-norms, and $\kappa(A)=\|A\|\|A^{-1}\|$. The wanted quantities are
$$
G=(1+B)^{-1},\qquad \ln|\det(1+B)|,
$$
and the sign of the determinant. The inverse exists if $-1$ is not an eigenvalue of $B$.

Their meaning is simplest when $B$ is diagonalizable, $B=R\,\mathrm{diag}(b_k)R^{-1}$. An empty mode has weight 1 and a filled mode has weight $b_k$. Summing over both occupations of every mode gives $\prod_k(1+b_k)=\det(1+B)$. The empty fraction of mode $k$ is $1/(1+b_k)$, and returning to the site basis gives $R\,\mathrm{diag}[1/(1+b_k)]R^{-1}=G$. Thus $G$ is the equal-time Green's function $G_{ij}=\langle c_i c_j^\dagger\rangle$ in the given field.

## Which errors are harmful

Let $B$ change by a small $\delta B$. Varying $G(1+B)=1$ gives $\delta G\,(1+B)+G\,\delta B=0$. Multiplication by $G$ from the right yields, to first order,
$$
\delta G=-G\,\delta B\,G,\qquad \delta\ln\det(1+B)=\mathrm{Tr}(G\,\delta B).
$$
The second relation follows from $\det(1+B+\delta B)=\det(1+B)\det(1+G\,\delta B)$ and $\det(1+X)=1+\mathrm{Tr}X+O(X^2)$.

Rounding the entries of $B$ produces a $\delta B$ of order $\varepsilon\|B\|$, where $\varepsilon\approx2.2\times10^{-16}$ is the machine epsilon. In the ring, $\|B\|=9.14\times10^{61}$, so $\varepsilon\|B\|=2.03\times10^{46}$. The matrix $1$, which must be added to $B$, is far below this error. First-order theory no longer applies to so large a change, but it shows which quantity has to be small.

Now let the error be a small relative factor on the left, $B\to(1+E)B$. From $(1+B)G=1$ we have $BG=1-G$, so
$$
\delta G=-G\,E\,BG=-G\,E\,(1-G).
$$
For the determinant, cyclic invariance of the trace gives
$$
\mathrm{Tr}(GEB)=\mathrm{Tr}(E\,BG)=\mathrm{Tr}[E(1-G)].
$$
For a factor on the right, $B\to B(1+F)$, the relation $GB=1-G$ gives
$$
\delta G=-GB\,F\,G=-(1-G)\,F\,G .
$$
The large norm of $B$ has disappeared from all three responses.

Errors in the factors are of this harmless kind. A change $\delta U$ is a left factor with $E=\delta U\,U^T$. A relative error $D\to(1+\Delta)D$ is a left factor with $E=U\Delta U^T$, whose norm is $\|\Delta\|$. A change $\delta V$ is a right factor with $F=V^{-1}\delta V$, so $\|F\|\le\|V^{-1}\|\|\delta V\|$. A moderately conditioned $V$ therefore keeps $F$ small.

It remains to evaluate $G$ and the determinant without multiplying the factors together. Split each scale at one:
$$
D_b=\max(D,1),\qquad D_s=\min(D,1),\qquad D=D_bD_s,
$$
where the maximum and minimum act on diagonal entries. If $d_i>1$, the two factors are $d_i$ and $1$; otherwise they are $1$ and $d_i$. The result to be derived is
$$
\boxed{\,G=M^{-1}D_b^{-1}U^T,\qquad M=D_b^{-1}U^T+D_sV\,}
$$
$$
\boxed{\,\ln|\det(1+B)|=\sum_{d_i>1}\ln d_i+\ln|\det M|\,}
$$
with the sign equal to $\mathrm{sign}(\det U)\,\mathrm{sign}(\det M)$.

## First derivation: factoring the matrix

Since $UU^T=1$, the factor $U$ can be taken out on the left:
$$
1+UDV=UU^T+UDV=U\,(U^T+DV).
$$
Row $i$ of $DV$ carries the factor $d_i$. For the large scales this factor is removed from the whole row. Because $D_b^{-1}D=D_s$,
$$
U^T+DV=D_b\,(D_b^{-1}U^T+D_sV)=D_bM .
$$
Hence
$$
1+UDV=U\,D_b\,M .
$$
Inverting a product reverses the order of its factors:
$$
G=M^{-1}D_b^{-1}U^{-1}=M^{-1}D_b^{-1}U^T .
$$
The determinant of a product is the product of determinants:
$$
\det(1+B)=\det U\;\det D_b\;\det M .
$$
Here $|\det U|=1$ and $\det D_b>0$. The logarithm of the modulus is $\sum_i\ln (D_b)_{ii}+\ln|\det M|$, and entries with $d_i\le1$ contribute $\ln1=0$ to the sum. The sign comes from $U$ and $M$ alone. This proves both formulas.

## Second derivation: matching amplitudes

Instead of manipulating $1+B$, solve for its action on a vector. For a given $y$, the vector $x=Gy$ satisfies
$$
x+Bx=y .
$$
Introduce the input amplitudes $a=Vx$ and the output amplitudes $b$, defined by $Bx=Ub$. The propagator relates them mode by mode, $b_i=d_ia_i$. This relation can be written without any large coefficient:
$$
\frac{b_i}{d_i}=a_i\quad(d_i>1),\qquad b_i=d_ia_i\quad(d_i\le1).
$$
A growing mode is read backward, from output to input, and a decaying mode is read forward. Both cases are contained in
$$
D_b^{-1}b=D_s a .
$$
The equation $x+Ub=y$ gives $b=U^T(y-x)$. Substituting this and $a=Vx$,
$$
D_b^{-1}U^T(y-x)=D_sVx .
$$
Moving the terms with $x$ to one side gives
$$
(D_b^{-1}U^T+D_sV)\,x=D_b^{-1}U^Ty .
$$
The matrix on the left is $M$. Since $y$ is arbitrary and $x=Gy$, this is the formula for $G$.

For the determinant, collect the two conditions on $x$ and $b$ in one matrix of size $2N$:
$$
K\begin{pmatrix}x\\ b\end{pmatrix}=\begin{pmatrix}y\\0\end{pmatrix},\qquad
K=\begin{pmatrix}1&U\\-D_sV&D_b^{-1}\end{pmatrix}.
$$
Its determinant can be found by eliminating either unknown. To eliminate $b$, multiply $K$ from the right by a block-triangular matrix of determinant one:
$$
K\begin{pmatrix}1&0\\D_bD_sV&1\end{pmatrix}
=\begin{pmatrix}1+UD_bD_sV&U\\0&D_b^{-1}\end{pmatrix}.
$$
The lower left block vanishes because $-D_sV+D_b^{-1}D_bD_sV=0$. With $D_bD_s=D$,
$$
\det K=\det(1+B)\,/\det D_b .
$$
To eliminate $x$, multiply from the left, again by a matrix of determinant one:
$$
\begin{pmatrix}1&0\\D_sV&1\end{pmatrix}K
=\begin{pmatrix}1&U\\0&D_b^{-1}+D_sVU\end{pmatrix}.
$$
Because $U^TU=1$, the lower right block is
$$
D_b^{-1}+D_sVU=(D_b^{-1}U^T+D_sV)U=MU,
$$
so $\det K=\det M\det U$. Equating the two values of $\det K$ gives
$$
\det(1+B)=\det U\,\det D_b\,\det M,
$$
as before.

## What each derivation assumes

Both derivations use the invertibility of $U$. Neither uses the invertibility of $V$, which enters only in the error analysis. Both also allow some $d_i=0$, since such an entry has $(D_b)_{ii}=1$ and $(D_s)_{ii}=0$. If $1+B$ is singular, the determinant identity shows that $M$ is singular as well. The split does not remove a true zero of the determinant.

The factorization assumes that $B$ exists as a finite matrix, since $D_b$ is extracted explicitly. In return, one line supplies both the inverse and the determinant.

The matching argument for $G$ needs only the relation between amplitudes. It still makes sense for $d_i=\infty$, where that relation becomes $a_i=0$. A finite $B$ then no longer exists, and the invertibility of $M$ becomes a separate assumption. The determinant part of the argument does require finite $D_b$, as it must, because $\det(1+B)$ diverges in that limit if $M$ stays invertible.

## Why the new matrix is safe to invert

An identity is not yet a stable algorithm, so the conditioning of $M$ has to be examined. Since $\|D_b^{-1}\|\le1$, $\|D_s\|\le1$ and $\|U^T\|=1$,
$$
\|M\|\le1+\|V\| .
$$
For the inverse, start from $1+B=UD_bM$. Multiplying by $G$ on the left and $M^{-1}$ on the right gives
$$
M^{-1}=G\,U\,D_b .
$$
This appears to contain large numbers. Let $P_b$ project onto the indices with $d_i>1$ and $P_s=1-P_b$ onto the rest. Then $D_b=P_s+DP_b$, and
$$
M^{-1}=GUP_s+GUD\,P_b .
$$
From $GUDV=GB=1-G$ it follows that $GUD=(1-G)V^{-1}$. Therefore
$$
M^{-1}=GUP_s+(1-G)V^{-1}P_b .
$$
The large scales have cancelled. Projectors onto coordinates have norm at most one, so
$$
\kappa(M)\le(1+\|V\|)\bigl(\|G\|+\|1-G\|\,\|V^{-1}\|\bigr).
$$
The spread of $D$ does not appear explicitly. It can act only through $G$.

Suppose the linear solver is backward stable, meaning that it solves a system whose matrix and right-hand side are slightly perturbed. Write $MG=R$ with $R=D_b^{-1}U^T$. Perturbing both sides gives $\delta M\,G+M\,\delta G=\delta R$, hence
$$
\delta G=M^{-1}(\delta R-\delta M\,G).
$$
Rounding makes $\delta M$ and $\delta R$ of order $\varepsilon$ times matrices of moderate norm, and $M^{-1}$ is moderate too. For $d_i=10^{20}$, the entries of $U^T/d_i$ may disappear when added to row $i$ of $V$. That is a relative change of order $\varepsilon$ in $M$, and it is harmless for the same reason.

The argument gives no guarantee, and the method can lose accuracy, when $1+B$ is nearly singular, which makes $\|G\|$ large, when $V$ is badly conditioned, or when the factors themselves are inaccurate. The bound is only an upper bound: nearly parallel rows of $V$ that belong to small scales, for example, are multiplied by $D_s$ and hardly enter $M$.

## Widely separated scales

If every $d_i$ is far from one, $D_b^{-1}\to P_s$ and $D_s\to P_b$. Then
$$
M\to M_0=P_sU^T+P_bV .
$$
Because $P_sP_b=0$, $P_sM_0=P_sU^T$. If $M_0$ is invertible,
$$
G\to M_0^{-1}P_sU^T=M_0^{-1}P_sM_0 .
$$
This matrix equals its own square, so it is a projector, and its rank is the number of small scales. Physically, growing modes are filled and decaying modes are empty. The projector is in general oblique, that is, not symmetric, because $B$ need not be symmetric.

A $2\times2$ case can be followed by hand. Take $D=\mathrm{diag}(10^{20},10^{-20})$ and
$$
U=\begin{pmatrix}0.8&-0.6\\0.6&0.8\end{pmatrix},\qquad
V=\begin{pmatrix}1&0.5\\0&1\end{pmatrix}.
$$
The first row of $M$ is the first row of $V$ and the second is the second row of $U^T$, each up to corrections of order $10^{-20}$:
$$
M\simeq\begin{pmatrix}1&0.5\\-0.6&0.8\end{pmatrix},\qquad
\det M\simeq0.8+0.3=1.1 .
$$
The right-hand side $D_b^{-1}U^T$ has a negligible first row and the second row $(-0.6,\,0.8)$. Thus
$$
G\simeq\frac1{1.1}\begin{pmatrix}0.8&-0.5\\0.6&1\end{pmatrix}
\begin{pmatrix}0&0\\-0.6&0.8\end{pmatrix}
=\begin{pmatrix}0.2727&-0.3636\\-0.5455&0.7273\end{pmatrix}.
$$
The trace is one, as it must be for a projector of rank one. Since $\det U=1$,
$$
\ln\det(1+B)\simeq20\ln10+\ln1.1=46.1470 .
$$
The direct determinant in double precision is zero, although the true value is $1.1\times10^{20}$. The leading part of $B$ is
$$
10^{20}\begin{pmatrix}0.8&0.4\\0.6&0.3\end{pmatrix},
$$
which has determinant zero because $0.8\times0.3=0.4\times0.6$. The added ones that should lift this degeneracy are smaller than the spacing of double-precision numbers near $10^{19}$ to $10^{20}$. Here the stored matrix is itself exactly singular: $V_{12}=0.5$ is a power of two, so the second stored column is exactly half the first. For other entries the computed determinant is decided by rounding alone. It is often zero again, and otherwise, for a rotation $U$ and $|V_{12}|\le1$, typically a few times $10^{23}$, within the scale $\varepsilon\times10^{40}\approx2\times10^{24}$ and far larger than the true value.

The dependence on spread was checked with random $6\times6$ factors and $D$ ranging from $10^{s}$ to $10^{-s}$. With $U$ and $V$ fixed, $\kappa(M)$ is $11.1$ at $s=5$ and $17.4$ at $s=20$, $40$ and $80$. The bound at $s=80$ is $61.6$. The relative error of the split inverse stays below $10^{-15}$. Direct inversion is still accurate to $5\times10^{-12}$ at $s=5$, but its relative error is $1.00$ at $s=20$, and at $s=80$ it returns no finite inverse for these particular factors; whether the direct result at such spreads is finite is decided by rounding.

## The Hubbard ring

The ring has hopping $t$, interaction $g=4t$ and inverse temperature $\beta=40/t$, divided into 400 steps of $\Delta\tau=0.1/t$. In each step the interaction is replaced by Ising fields $s=\pm1$ through
$$
e^{-\Delta\tau g(n_\uparrow-\frac12)(n_\downarrow-\frac12)}
=\frac{e^{-\Delta\tau g/4}}2\sum_{s=\pm1}e^{\lambda s(n_\uparrow-n_\downarrow)} .
$$
For equal occupations both sides are $e^{-\Delta\tau g/4}$. For unequal ones the left side is $e^{\Delta\tau g/4}$ and the right side is $e^{-\Delta\tau g/4}\cosh\lambda$, so $\cosh\lambda=e^{\Delta\tau g/2}$ and $\lambda=0.6537$. For spin up, one step is
$$
B_\ell=e^{-\Delta\tau K}\,\mathrm{diag}(e^{\lambda s_{i\ell}}),\qquad B=B_{400}\cdots B_2B_1,
$$
where $K$ has entries $-t$ between neighbours. The time-step error of this representation plays no role here, because the task is to evaluate a given product accurately.

The factors are built in groups of five slices. If $UDV$ represents the product so far and $C$ is the next group, a column-pivoted QR decomposition gives
$$
(CU)D=QR\Pi^T,
$$
with $Q$ orthogonal, $R$ upper triangular and $\Pi$ a permutation. Set
$$
U'=Q,\qquad D'=|\mathrm{diag}\,R|,\qquad V'=D'^{-1}R\,\Pi^TV .
$$
Then $U'D'V'=QR\Pi^TV=CUDV$, so the update is an identity. Because $D$ multiplies from the right and $V$ is kept out of the product, each scale is a common factor of one column of $CUD$, and forming that column loses no relative precision to the other scales. Moderate conditioning of the accumulated $V$ is not guaranteed by this argument and must be monitored; here $\kappa(V)=8.46$.

The final scales are
$$
\begin{aligned}
d_{1\ldots4}&:\ 7.73\times10^{61},\ 1.35\times10^{44},\ 4.43\times10^{37},\ 2.84\times10^{6},\\
d_{5\ldots8}&:\ 5.67\times10^{-5},\ 9.35\times10^{-38},\ 4.27\times10^{-44},\ 1.71\times10^{-64}.
\end{aligned}
$$
Even the second scale lies below the storage error $\varepsilon\|B\|\approx2\times10^{46}$. This suggests an estimate of the wrong determinant. If one singular value is $\|B\|$ and rounding noise raises the other seven to $\varepsilon\|B\|$, the logarithm is $142.7+7\times106.6\approx889$. The direct result, $859$, is much closer to this than to the true $343$, but it lies $30$ lower. The value $\varepsilon\|B\|$ is only a rough ceiling for the seven noise-dominated singular values: $(859.2-142.7)/7\approx102.4$ would correspond to a geometric mean about 70 times smaller than $\varepsilon\|B\|$. The stored product itself has $\ln|\det(1+B)|=858.3$, and its seven lower singular values range from $0.4$ to $5\times10^{-4}$ times $\varepsilon\|B\|$, with a geometric mean about 80 times smaller; the remaining $0.9$ is rounding in the elimination.

The split gives
$$
\ln|\det(1+B)|=345.65533-2.62546=343.02987,
$$
with positive sign, in agreement with the 400-digit reference to all digits shown. The second term is not a negligible correction: it multiplies the weight by $e^{-2.625}\approx0.072$.

For the inverse, $\kappa(M)=88.6$, below its bound of $276.9$, and the relative error of $G$ is $1.4\times10^{-14}$. The element $G_{11}=2.50$ exceeds one and is correct. For a symmetric positive $B$, the eigenvalues of $G$ lie between zero and one, and so do its diagonal elements. A product of slices in a fluctuating field is in general not symmetric, so $G_{11}$ in a single configuration need not be a probability.

The final evaluation never needs a large $d_i$ itself, so it still works if only $\ln d_i$ is available because $D$ would overflow. The QR update above forms $(CU)D$ explicitly and would have to be modified in that case, which is not treated here. The matrix $M$ needs only $1/d_i$ for large scales and $d_i$ for small ones, and either may underflow to zero with negligible absolute error in $G$ while $M$ remains well conditioned. Relative accuracy is lost if $G$ itself is that small: when every $1/d_i$ underflows, the right-hand side $D_b^{-1}U^T$ vanishes and the computed $G$ is zero. The logarithms of the large scales enter the determinant directly.

The numerical check printed below compares the split with the 400-digit reference and also tests the bound on $\kappa(M)$ and the responses to relative errors.

## Numbers as computed

```
2x2 example (dimensionless)
U row 1: 0.800000 -0.600000
U row 2: 0.600000 0.800000
D: 1.0e+20 1.0e-20
V row 1: 1.000000 0.500000
V row 2: 0.000000 1.000000
M row 1: 1.000000 0.500000
M row 2: -0.600000 0.800000
G row 1: 0.272727 -0.363636
G row 2: -0.545455 0.727273
det M: 1.100000
ln det(1+B), split: 46.14701204
det(1+B), 400 digits: 1.100000e+20
det(1+B), direct double: 0.000000e+00
6x6 sweep: D from 10^-s to 10^s (dimensionless)
cond(V) in sweep: 3.304
s, cond(M), bound, split rel. error, direct rel. error
5, 11.1048, 39.1633, 4.10e-16, 5.46e-12
20, 17.3841, 61.5259, 3.24e-16, 1.00e+00
40, 17.3943, 61.5624, 7.25e-16, 1.00e+00
80, 17.3943, 61.5624, 2.23e-16, inf
trace G at largest spread: 3.00000000
norm(G^2-G) at largest spread: 5.75e-15
Hubbard ring, one spin species, one field configuration
sites: 8; slices: 400; slices per QR: 5
hopping: 1.0 t; interaction: 4.0 t
time step: 0.1 1/t; beta: 40.0 1/t
field coupling (dimensionless): 0.65373300
D 1-4: 7.7280e+61 1.3469e+44 4.4277e+37 2.8355e+06
D 5-8: 5.6677e-05 9.3537e-38 4.2716e-44 1.7072e-64
number of D entries above one: 4
norm(B): 9.1353e+61
machine epsilon times norm(B): 2.0284e+46
norm(G): 18.114408
cond(V): 8.4602
cond(M): 88.6164; bound: 276.9155
sum ln Db: 345.65533405
ln|det M|: -2.62546342
ln|det(1+B)|, split: 343.02987062; sign: 1
ln|det(1+B)|, 400 digits: 343.02987062
ln|det(1+B)|, direct double: 859.21848042
G_11, split: 2.5002836520; 400 digits: 2.5002836520
relative G error, split: 1.43e-14
relative G error, direct double: 1.00e+00
relative G error, B rounded once: 1.00e+00
```
